# The Rapp-Goto Solubility-Gradient Criterion for Sustained Hot Corrosion

A lifetime calculation for a metal under a molten salt film begins with a choice of rate law. If the salt merely saturates with the protective oxide, the loss to the salt is finite and the usual parabolic growth law can be kept. If the salt carries oxide away continuously, a constant dissolution rate must be subtracted from scale growth, and metal is eventually lost linearly in time. The Rapp-Goto criterion makes this choice from the solubility gradient at the scale. Here it is derived for nickel oxide in sodium sulfate, together with the conditions under which the local gradient suffices.

## Solubility and basicity

Let $x$ run from the oxide/salt interface at $x=0$ to the salt/gas surface at $x=L$. The melt basicity is measured by the activity $a$ of Na$_2$O; $p$ is the oxygen pressure divided by its standard value. Both may vary with $x$, but their profiles are imposed and steady.

NiO dissolves as an acidic solute, NiSO$_4$, or as a basic one, NaNiO$_2$:

$$
\mathrm{NiO+Na_2SO_4=NiSO_4+Na_2O}, \tag{1}
$$

$$
\mathrm{NiO+\tfrac12Na_2O+\tfrac14O_2=NaNiO_2}. \tag{2}
$$

Atom balances fix these coefficients. Let $\theta$ be the local activity of NiO, with $\theta=1$ in equilibrium with solid oxide. For dilute solutes in nearly pure Na$_2$SO$_4$, mass action gives the concentrations

$$
C_a=\theta S_a,\quad S_a=\frac{K_a}{a},\qquad
C_b=\theta S_b,\quad S_b=K_b a^{1/2}p^{1/4}. \tag{3}
$$

The constants $K_a,K_b$ include the conversion from activity to concentration. The total solubility is $S=S_a+S_b$. At fixed $p$,

$$
\frac{dS}{d\ln a}=-S_a+\tfrac12S_b. \tag{4}
$$

Solubility therefore falls with increasing basicity on the acidic side, rises on the basic side, and has its minimum where $S_b=2S_a$.

## The diffusion problem

Assume local chemical equilibrium, constant diffusivities $D_a,D_b$, no convection, and no migration in an electric field. Precipitated solid is immobile and occupies little volume. The outward flux of dissolved nickel is then

$$
J=-D_a\frac{dC_a}{dx}-D_b\frac{dC_b}{dx}
=-\frac{d}{dx}\left[\theta(D_aS_a+D_bS_b)\right]. \tag{5}
$$

This suggests the definitions

$$
W(x)=D_aS_a(x)+D_bS_b(x),\qquad u(x)=\theta(x)W(x),\qquad J=-u'. \tag{6}
$$

Although there are two solutes, one unknown remains, because both concentrations contain the same factor $\theta$. For equal diffusivities, $W=DS$.

Suppose first that solid forms freely at saturation, so $\theta\le1$ and $u\le W$. Let $R$ be the precipitation rate per volume. Steady nickel balance requires $dJ/dx=-R$, hence

$$
u''=R\ge0,\qquad u\le W,\qquad R=0\ \text{where }u<W. \tag{7}
$$

A negative $R$ would consume a finite stock of precipitate and could not be steady. Solid cannot accumulate in undersaturated salt, which gives the last condition.

At the scale, solid oxide is present, so $u(0)=W(0)$. No nickel enters the gas. Any flux arriving at $x=L$ must form a surface deposit at rate $R_L$ per area:

$$
-u'(L)=R_L\ge0,\qquad R_L=0\ \text{if }u(L)<W(L). \tag{8}
$$

Equations (7) and (8) make $u$ convex with a nonpositive final slope. Since the slope of a convex function cannot decrease with $x$, $u'\le0$ throughout the film.

## The dissolution flux

Write $J_0=J(0)$. Convexity places $u$ above its tangent at the scale, while saturation places it below $W$:

$$
W(0)-J_0x\le u(x)\le W(x). \tag{9}
$$

Thus $J_0\ge[W(0)-W(x)]/x$ for every $x>0$, and also $J_0\ge0$.

To show that no larger flux is possible, suppose $J_0>0$. Solid must form somewhere, in the film or at its outer surface; otherwise $J$ would be uniform and zero at $L$. Let $x_1$ be the smallest distance at which deposition begins. If $x_1>0$, $u$ is linear up to that point, where $u(x_1)=W(x_1)$, so

$$
J_0=\frac{W(0)-W(x_1)}{x_1}. \tag{10}
$$

If deposition begins at $x_1=0$, there are saturated points arbitrarily close to the scale, and $J_0$ is the limit of the same quotient along them. In either case $J_0$ cannot exceed the largest chord slope. Therefore

$$
J_0=\max\left\{0,\sup_{0<x\le L}\frac{W(0)-W(x)}{x}\right\}. \tag{11}
$$

A steady solution exists for smooth $W$: take the greatest convex, nonincreasing function that nowhere exceeds $W$. It equals $W(0)$ at the scale, since the line $W(0)-J_0x$, with $J_0$ from (11), is an admissible function below $W$. Where it lies strictly below $W$ it must be straight, because a curved part could be raised. If it lies below $W$ at $L$, its final slope must vanish for the same reason. These are conditions (7) and (8).

Equation (11) gives the general criterion within this model: dissolution is sustained if and only if $W$ is lower somewhere in the film than at the scale.

## The local criterion and its limits

Letting $x\to0$ in (11) gives

$$
W'(0)<0\quad\Longrightarrow\quad J_0\ge-W'(0)>0. \tag{12}
$$

For equal diffusivities this is the Rapp-Goto condition,

$$
\left.\frac{dS}{dx}\right|_{x=0}<0. \tag{13}
$$

Oxide dissolves where its solubility is high and is deposited where the solubility is lower.

The converse needs a condition on the profile. If $W$ is convex, $W(x)\ge W(0)+W'(0)x$, so no chord in (11) exceeds $-W'(0)$. Then

$$
J_0=\max\{0,-W'(0)\}. \tag{14}
$$

This covers linear profiles of $\ln a$ and $\ln p$: each term of $W$ is a positive exponential in $x$, and a sum of such terms is convex. More generally, if $W$ has a single valley and $W'(0)>0$, it rises from the scale onward and there is no steady flux. Monotone basicity at uniform $p$ gives such a profile. A vanishing slope needs separate inspection, because a nonconvex $W$ can start flat and fall later. If $W$ first rises over a hump and then falls below $W(0)$, attack is sustained despite a positive local gradient.

At uniform $p$, differentiation of (6) with (3) gives

$$
W'=\left(-D_aS_a+\tfrac12D_bS_b\right)\frac{d\ln a}{dx}. \tag{15}
$$

There are two modes of attack. In acidic fluxing the bracket is negative at the scale and basicity rises outward. In basic fluxing the bracket is positive and basicity falls outward. An oxygen gradient changes the basic condition: when the acidic solute is negligible, $S_b\propto a^{1/2}p^{1/4}$ falls outward only if

$$
\frac{d\ln a}{dx}<-\frac12\frac{d\ln p}{dx}. \tag{16}
$$

Unequal diffusivities also matter. The bracket in (15) vanishes at $D_aS_a=\frac12D_bS_b$, whereas $S$ is minimal at $S_a=\frac12S_b$. Since $S_a/S_b\propto a^{-3/2}$ at fixed $p$, the respective activities satisfy

$$
\left(\frac{a_W}{a_S}\right)^{3/2}=\frac{D_a}{D_b},\qquad
\log_{10}\frac{a_W}{a_S}=\frac23\log_{10}\frac{D_a}{D_b}. \tag{17}
$$

Between these two minima the gradients of $S$ and $W$ have opposite signs, and the gradient of $W$ decides the local flux.

## Where the oxide is deposited

Suppose $W$ is convex and falls from the scale to an interior minimum at $x_*$. Then $u=W$ up to $x_*$ and $u=W(x_*)$ beyond it. The precipitation rate is $R=W''$ before the minimum and zero after it. The salt beyond $x_*$ is undersaturated and carries no nickel flux.

The mean deposition distance $\bar x$ follows from counting the deposits farther out than $x$:

$$
J(x)=\int_x^L R(x')\,dx'+R_L. \tag{18}
$$

Integrate over $x$ and exchange the order of integration. A deposit at $x'$ is counted over a length $x'$, so

$$
\int_0^L J\,dx=\int_0^L x'R(x')\,dx'+LR_L=J_0\bar x. \tag{19}
$$

The left side is also $u(0)-u(L)$, from $J=-u'$. Hence

$$
\bar x=\frac{W(0)-u(L)}{J_0}. \tag{20}
$$

Precipitation reverses reaction (1) or (2), so the complete cycle moves oxide without net consumption of the salt. This is why a fixed amount of salt can sustain attack. The basicity gradient must still be maintained. In acidic fluxing, dissolution leaves Na$_2$O at the scale and precipitation takes it up farther out; both changes tend to flatten the gradient. An electrochemical reaction can oppose them. For example, $\frac12\mathrm{O_2}+2e^-\to\mathrm{O^{2-}}$ makes the melt more basic where it occurs. The criterion takes the resulting profile as given and does not predict it.

If $W$ never falls below $W(0)$, then $u=W(0)$ throughout. The salt stores a finite amount of nickel per area,

$$
N=\int_0^L\theta S\,dx=W(0)\int_0^L\frac{S}{W}\,dx, \tag{21}
$$

and dissolution stops when this amount has been taken up.

## Consequence for scale growth

Let $V$ be the oxide volume per mole of nickel. Dissolution removes oxide at the speed $v=J_0V$. If the scale remains compact and its growth constant $k$ is unchanged, its thickness $X$ obeys

$$
\frac{dX}{dt}=\frac{k}{X}-v. \tag{22}
$$

For $v=0$ and negligible initial thickness, $X=\sqrt{2kt}$. For constant $v>0$, $X$ tends to

$$
X_\infty=\frac{k}{v}. \tag{23}
$$

Near this value, a deviation $\delta$ obeys $d\delta/dt=-(k/X_\infty^2)\delta=-(v^2/k)\delta$, so the relaxation time is $k/v^2$. The scale then has constant thickness while new oxide forms at speed $v$. Metal consumption has become linear.

## A sodium sulfate film on nickel oxide

Take a 50 µm film at 1200 K, with $D_a=6\times10^{-6}$ and $D_b=3\times10^{-6}$ cm$^2$/s. The minimum solubility is set to 20 mole ppm, or $2.816\times10^{-7}$ mol/cm$^3$, at $\log_{10}a=-11$. Let $\log_{10}a$ rise linearly from $-12$ at the scale to $-10.5$ at the gas, with uniform oxygen pressure. These are rough, round parameters. Measurements at 1200 K and 1 atm O$_2$ put the minimum nearer $\log_{10}a=-10.3$; with that value and the same basicity profile the flux below would be about five times larger.

At the solubility minimum the acidic solute contributes one third and the basic one two thirds. One decade toward the acidic side, (3) gives

$$
S_a=\frac{20}{3}\times10=66.7\ \text{ppm},\qquad
S_b=\frac{40}{3}\times10^{-1/2}=4.2\ \text{ppm}. \tag{24}
$$

In concentration units these are $9.39\times10^{-7}$ and $5.94\times10^{-8}$ mol/cm$^3$. The basicity gradient is

$$
\frac{d\ln a}{dx}=\frac{1.5\ln10}{5.0\times10^{-3}\ \text{cm}}=691\ \text{cm}^{-1}. \tag{25}
$$

Since $W$ is convex, (14) and (15) give

$$
\begin{aligned}
J_0&=691\,(5.63\times10^{-12}-0.09\times10^{-12})\\
&=3.83\times10^{-9}\ \text{mol/(cm}^2\text{ s)}.
\end{aligned} \tag{26}
$$

With $V=11.2$ cm$^3$/mol, $v=4.29\times10^{-8}$ cm/s, or 1.54 µm/h of oxide. At steady scale thickness the metal recedes by 0.91 µm/h, using 6.6 cm$^3$/mol for nickel.

By (17), the minimum of $W$ lies at $\log_{10}a=-10.80$, which is reached 40 µm from the scale. Half of the oxide is deposited within 9.6 µm. Equation (20) gives the mean distance,

$$
\bar x=\frac{(5.810-1.064)\times10^{-12}}{3.829\times10^{-9}}\ \text{cm}
=12.4\ \text{µm}. \tag{27}
$$

For $k=5\times10^{-12}$ cm$^2$/s, the limiting scale thickness is 1.17 µm and its relaxation time is 0.76 h.

Now keep the basicity at the scale and all other parameters, but let $\log_{10}a$ fall to $-13$ at the gas. Equation (21) gives a total loss of only 0.55 nm of oxide. The steady flux is zero, even though the solubility at the scale is unchanged.

## A time-dependent test

The steady construction was tested by following initially clean salt in time. Let $M$ be dissolved plus precipitated nickel per volume. The calculation solves

$$
\frac{\partial M}{\partial t}=\frac{\partial^2u}{\partial x^2},\qquad
u=W\min\left(1,\frac{M}{S}\right), \tag{28}
$$

with saturation at the scale and no flux into the gas. Solid can form and redissolve; neither its location nor the chord in (11) is prescribed. With 80 grid intervals and a final time of $12L^2/D_a$, the main case gives $3.827\times10^{-9}$ mol/(cm$^2$ s), against $3.829\times10^{-9}$ from the formula. Solid accumulates up to the predicted 40 µm limit and not beyond it, to within two grid intervals.

Other profiles test the conditions of the criterion. With $\xi=x/L$, the numerical output lists wall slopes with respect to $\xi$, of $S$ in units of its minimum and of $W$ in units of $D_a$ times that minimum.

- Basic fluxing, with $\log_{10}a$ falling from $-9$ to $-10.4$, gives $1.81\times10^{-9}$ mol/(cm$^2$ s). With $\log_{10}a$ rising from $-10$ to $-9$, the flux decays toward zero.
- For $\log_{10}a=-12-1.5\xi+2.5\xi^2$, both wall slopes are positive, yet the flux is $9.5\times10^{-10}$ mol/(cm$^2$ s). The salt farther out has a lower $W$ than the scale.
- For $\log_{10}a$ rising from $-10.95$ to $-10.80$, $S$ rises outward but $W$ falls. The flux is small, $1.4\times10^{-11}$ mol/(cm$^2$ s), but persists.

## Supersaturation and the gap beside the scale

Small precipitates are more soluble than a flat scale. If they require a fixed supersaturation $\sigma$, the ceiling on $u$ for $x>0$ becomes $(1+\sigma)W$. The argument leading to (11) then gives

$$
J_\sigma=\max\left\{0,\sup_{0<x\le L}
\frac{W(0)-(1+\sigma)W(x)}{x}\right\}. \tag{29}
$$

Let $W$ be convex and fall from the scale, so that $W'(0)=-J_0$ by (14). Near the scale, write $W=W_0-J_0x+\frac12W_0''x^2$ with $W_0''>0$, where subscript zero denotes the wall value. For small $\sigma$, the quotient is, to leading order,

$$
J_0-\frac{\sigma W_0}{x}-\frac12W_0''x. \tag{30}
$$

Setting its derivative to zero gives the first precipitation distance and the reduced flux:

$$
x_1\simeq\sqrt{\frac{2\sigma W_0}{W_0''}},\qquad
J_\sigma\simeq J_0-\sqrt{2\sigma W_0W_0''}. \tag{31}
$$

The reduction scales as $\sqrt\sigma$, so a small supersaturation has a disproportionate effect. For particles of radius $r=100$ nm and surface energy $\gamma=1$ J/m$^2$, the capillary relation $\sigma=\exp[2\gamma V/(rR_gT)]-1$, with $R_g$ the gas constant, gives 2.27%. Evaluating (29) without the expansion gives a flux factor of 0.81 and a solid-free gap of 3.3 µm. The time-dependent calculation with the raised ceiling reproduces this flux to within 0.1%. Here the oxide reprecipitates not merely farther out on average, but separated from the scale. Growing particles would lower $\sigma$, which this estimate holds fixed. The value 2.27% describes particles that already exist, not their formation. With the same $\gamma$, the classical barrier to homogeneous nucleation is about $2.5\times10^6\,k_BT$ at this $\sigma$, and still about $440\,k_BT$ at the largest ratio the film can reach, $W(0)/\min W=5.5$, where (29) gives zero flux. Both this estimate and free precipitation therefore presuppose seed particles or easy heterogeneous nucleation.

## Reading the result for a real film

The example takes its oxide, salt and temperature from the hot corrosion of nickel near 900 °C, but its basicity profile is imposed rather than measured. The equilibrium $\mathrm{Na_2SO_4=Na_2O+SO_3}$ ties low Na$_2$O activity to high SO$_3$ activity, which is therefore $10^{1.5}\approx32$ times higher at the scale than at the gas surface. Equilibrium with the gas alone would make the basicity uniform, so it cannot produce this profile. Chromia and alumina scales have different dissolution reactions and solubilities, so the rates above should not be transferred to them. The flux is sensitive to the imposed basicity: raising $\log_{10}a$ by 0.3 throughout the film multiplies the flux by 0.49. By contrast, lowering the oxygen pressure at the scale tenfold, with a linear logarithmic profile and fixed basicity, changes it by only 0.4%. Uniform oxygen pressure is itself an assumption. At steady thickness, scale growth takes up $1.9\times10^{-9}$ mol O$_2$/(cm$^2$ s). If dissolved O$_2$ alone carries this, a solubility of $2\times10^{-7}$ mol/(cm$^3$ atm) and a diffusivity of $10^{-4}$ cm$^2$/s would supply less than half of it from air. The dissolution flux is insensitive to such a drop, but $k$ depends on the oxygen pressure at the scale, and with it the limiting thickness and relaxation time. Sulfur entry into the metal, another possible cause of damage, is omitted.

Precipitate also limits how long the calculated rate can last. At constant $R$, the solid volume fraction next to the scale reaches 0.08 after 0.76 h. Maxwell's formula for impermeable spheres then lowers the local diffusivity by about 12%. Later, obstruction and displacement of salt can no longer be treated as small. Starting from zero thickness, the scale reaches 95% of $k/v$ only after 1.5 h, when the fraction at constant $R$ is 0.17, so in this example the constant thickness is not reached while the solid is still negligible. The linear law therefore needs renewed salt or a deposit that leaves transport paths open.

Diffusion itself is fast, with $L^2/D_a=4.2$ s, and interface motion is negligible on that scale: $vL/D_a=3.6\times10^{-5}$. Maintaining the basicity is more demanding. At the scale, the acidic solute leaves and a little basic solute arrives; together they release 1.02 oxide ions per nickel atom dissolved. Removing these ions electrochemically corresponds to 0.76 mA/cm$^2$. If the matching reduction occurs farther out, electrons must also cross the salt, by electronic conduction or through dissolved redox species; the model does not establish that such a path exists. For a conductivity of 2 S/cm, the ohmic drop is only 1.9 µV, or $1.8\times10^{-5}$ of $R_gT/F$, which supports neglecting ohmic migration. This current excludes diffusion of other acidic or basic species that would also flatten the profile. If the reactions in the film supply less than the required rate, the gradient weakens and the dissolution flux falls with it. With no supply at all, the gradient decays and sustained dissolution ends.

## Calculated quantities

```
temperature: 1200 K; film thickness: 50 um
D acidic, basic solute: 6.0e-06, 3.0e-06 cm2/s
log10 a at scale, at gas: -12.0, -10.5
minimum solubility: 20 mole ppm = 2.816e-07 mol/cm3
salt density, molar mass: 2.0 g/cm3, 142.04 g/mol
molar volumes NiO, Ni: 11.2, 6.6 cm3/mol
scale growth constant k: 5.0e-12 cm2/s
exponents of a (acidic, basic): -1.00, 0.50
exponent of pO2 (basic): 0.25
log10 a at minimum of S, of W: -11.000, -10.799
acidic, basic solubility at scale: 66.67, 4.22 mole ppm
total solubility at scale: 70.88 mole ppm
W at scale, at its minimum: 5.810e-12, 1.064e-12 mol/(cm s)
case: wall slopes of S and W (scaled); flux simulated, formula (mol/cm2 s)
  acidic, a rises: -11.149 -11.331; 3.827e-09 3.829e-09
  acidic, a falls: +7.433 +7.554; 9.545e-22 0.000e+00
  basic, a falls: -10.735 -5.362; 1.812e-09 1.812e-09
  basic, a rises: +2.350 +1.137; 2.657e-16 0.000e+00
  hump in W: +11.149 +11.331; 9.507e-10 9.509e-10
  between minima: +0.019 -0.042; 1.407e-11 1.407e-11
  supersaturated: -11.149 -11.331; 3.090e-09 3.092e-09
dissolution flux J0: 3.829e-09 mol/(cm2 s)
oxide dissolution rate v: 4.289e-08 cm/s = 1.54 um/h
metal recession at steady scale: 0.91 um/h
median, mean redeposition distance: 9.6, 12.4 um
redeposition ends at: 40.0 um
oxide loss with reversed gradient: 0.55 nm in total
diffusion time L^2/D_acid: 4.17 s
limiting scale thickness k/v: 1.17 um
scale relaxation time k/v^2: 0.76 h
surface energy, particle radius: 1.0 J/m2, 100 nm
capillary supersaturation: 2.27 %
flux factor with supersaturation: 0.807
solid-free gap with supersaturation: 3.33 um
flux factor, pO2 at scale 10 times lower: 1.004
flux factor, log10 a higher by 0.3 throughout: 0.487
solid volume fraction near scale after k/v^2: 0.082
Maxwell diffusivity factor at that fraction: 0.881
interface motion v*L/D_acid: 3.6e-05
oxide ions released per Ni dissolved: 1.024
equivalent current to remove them: 0.757 mA/cm2
salt conductivity: 2.0 S/cm; ohmic drop: 1.89 uV
ohmic drop over RT/F: 1.8e-05
```
